# Channel-Independent Step Width of an Adiabatic Hard-Wall Point Contact

## Result

A two-dimensional electron gas passes between two hard walls at $y=\pm d(x)/2$. Near the neck
$$d(x)=d_0+\frac{x^2}{R},$$
so each wall has radius of curvature $R$ at its closest point. Let $k$ be the Fermi wavevector in the wide regions and $k_n=\pi n/d_0$ the threshold of channel $n$. For $d_0\ll R$ and $k$ near $k_n$, the channel transmits with probability
$$T_n(k)=\frac{1}{1+\exp[-\pi\sqrt{2Rd_0}\,(k-k_n)]}. \tag{1}$$
The rise from 10 % to 90 % takes
$$\Delta k=\frac{2\ln 9}{\pi\sqrt{2Rd_0}}, \tag{2}$$
which does not contain $n$. This is a leading-order statement for fixed geometry, hard walls, zero temperature and independent electrons. The width in energy does depend on $n$, and so does the width when the neck is varied at fixed $k$.

The algebra uses $\hbar=1$ and an effective mass $m$. The conductance is $G=(2e^2/h)\sum_nT_n$, with the factor 2 for spin.

## One barrier per channel

At energy $k^2/2m$ the wave obeys $(\partial_x^2+\partial_y^2+k^2)\psi=0$, with $\psi=0$ on the walls. Expand it in the transverse modes of the local width,
$$\psi=\sum_m\chi_m(x)\varphi_m(y;x),\qquad \varphi_n=\sqrt{\tfrac2d}\,\sin(\pi nu),\quad u=\frac yd+\frac12 .$$
The modes change with $x$, so
$$\langle\varphi_n|\partial_x\psi\rangle=\chi_n'+\sum_mA_{nm}\chi_m,\qquad A_{nm}=\langle\varphi_n|\partial_x\varphi_m\rangle .$$
Differentiating $\langle\varphi_n|\varphi_m\rangle=\delta_{nm}$ gives $A_{mn}=-A_{nm}$; the moving limits contribute nothing because the modes vanish there. For the second derivative,
$$\langle\varphi_n|\partial_x^2\psi\rangle=\partial_x\langle\varphi_n|\partial_x\psi\rangle-\langle\partial_x\varphi_n|\partial_x\psi\rangle .$$
Inserting the complete set of modes in the last term and using $\langle\partial_x\varphi_n|\varphi_m\rangle=-A_{nm}$ applies $\partial_x+A$ a second time. The $y$ derivative gives $-(\pi n/d)^2\chi_n$. Hence
$$\big[(\partial_x+A)^2\chi\big]_n+\Big[k^2-\frac{\pi^2n^2}{d(x)^2}\Big]\chi_n=0. \tag{3}$$

The matrix $A$ is proportional to $d'/d$, which is small near a gentle neck. The adiabatic approximation drops it. Each channel then meets its own barrier
$$E_n(x)=\frac{\pi^2n^2}{2m\,d(x)^2}=\frac{E_n}{(1+x^2/Rd_0)^2},\qquad E_n=\frac{k_n^2}{2m}.$$
Mixing among open channels beyond the neck does not change $G$ as long as it sends nothing back.

Since $(1+z)^{-2}\simeq1-2z$,
$$E_n(x)\simeq E_n-\tfrac12m\omega_n^2x^2,\qquad \tfrac12m\omega_n^2=\frac{2E_n}{Rd_0}.$$
With $E_n=k_n^2/2m$ this gives
$$\omega_n=\frac{k_n}{m}\sqrt{\frac{2}{Rd_0}}. \tag{4}$$
A higher channel has a higher barrier and, in proportion to $n$, a larger $\omega_n$.

The barrier top is resolved over the length $\ell=(m\omega_n)^{-1/2}$. The parabola suffices if
$$\frac{\ell^2}{Rd_0}=\frac{1}{\sqrt2\,k_n\sqrt{Rd_0}}=\frac{1}{\sqrt2\,\pi n}\sqrt{\frac{d_0}{R}}\ll1 .$$

## Transmission over an inverted parabola

With $\xi=x\sqrt{m\omega_n}$ and $\alpha=(E-E_n)/\omega_n$ the channel equation becomes
$$\chi''+(\xi^2+2\alpha)\chi=0. \tag{5}$$
Far from the top the local wavenumber is $\sqrt{\xi^2+2\alpha}\simeq|\xi|+\alpha/|\xi|$. Its integral is $\xi^2/2+\alpha\ln|\xi|$, and the amplitude falls as $|\xi|^{-1/2}$. For a wave of unit amplitude coming from the left,
$$\chi\to t\,\xi^{\,i\alpha-1/2}e^{i\xi^2/2}\qquad(\xi\to+\infty),$$
$$\chi\to|\xi|^{-i\alpha-1/2}e^{-i\xi^2/2}+r\,|\xi|^{\,i\alpha-1/2}e^{i\xi^2/2}\qquad(\xi\to-\infty).$$
On the left the phase $\xi^2/2$ has derivative $\xi<0$, so the $r$ term does travel to the left. All three waves carry flux equal to their squared coefficient, hence $|r|^2+|t|^2=1$.

The solution is analytic in $\xi$, so the right side can be joined to the left along a large arc $\xi=\rho e^{i\phi}$ with $0\le\phi\le\pi$. There $|e^{i\xi^2/2}|=e^{-\rho^2\sin(2\phi)/2}$.

- For $0<\phi<\pi/2$ this wave is the smaller one. The larger wave, $e^{-i\xi^2/2}$, has coefficient zero at $\phi=0$. A dominant coefficient cannot change along the arc, so it stays zero. The smaller coefficient can change only in proportion to the larger, so it is unchanged too.
- For $\pi/2<\phi<\pi$ the wave $e^{i\xi^2/2}$ is the larger one and keeps its coefficient. The other, now smaller, may appear, and it becomes the incident wave.

The reflected coefficient is therefore the transmitted one continued to $\xi=e^{i\pi}|\xi|$:
$$r=t\,e^{i\pi(i\alpha-1/2)}=-i\,t\,e^{-\pi\alpha}.$$
Thus $|r|^2=e^{-2\pi\alpha}|t|^2$, and flux conservation gives
$$T=\frac{1}{1+e^{-2\pi\alpha}}. \tag{6}$$
At $\alpha=-0.3$ and $0.4$, direct integration of (5) gives $T=0.1318$ and $0.9251$, the values of (6).

## The channel index cancels

Write $\delta k=k-k_n$. Then
$$E-E_n=\frac{k^2-k_n^2}{2m}=\frac{k_n}{m}\,\delta k\Big(1+\frac{\delta k}{2k_n}\Big).$$
Near threshold the bracket is one. Dividing by (4),
$$\alpha=\frac{(k_n/m)\,\delta k}{(k_n/m)\sqrt{2/(Rd_0)}}=\delta k\sqrt{\frac{Rd_0}{2}},\qquad 2\pi\alpha=\pi\sqrt{2Rd_0}\;\delta k .$$
This is (1). The factor $k_n$ enters once through the slope of energy against wavevector and once through the barrier frequency, and it divides out.

At $T=0.1$ and $0.9$ the exponent $2\pi\alpha$ equals $-\ln9$ and $+\ln9$, which gives (2). Compared with the threshold spacing $\pi/d_0$,
$$\frac{\Delta k}{\pi/d_0}=\frac{2\ln9}{\pi^2}\sqrt{\frac{d_0}{2R}} .$$
A gentler neck gives sharper steps, but only as $R^{-1/2}$. The energy width is $\Delta E_n=(k_n/m)\Delta k$, proportional to $n$.

## Corrections from the shape of the barrier

This section takes $d(x)=d_0+x^2/R$ as exact; an added term of order $x^4/(R^2d_0)$ would change the numerical coefficients found here, but not (1). Let $L=\sqrt{Rd_0}$, $s=x/L$ and $K=k_nL$. The uncoupled channel obeys
$$-\chi''+K^2(1-2s^2+3s^4-\dots)\chi=k^2L^2\chi .$$
For an ordinary oscillator $-\partial_s^2+\Omega^2s^2$ with a small term $\lambda s^4$, first-order perturbation theory gives the levels
$$2\Omega N+\frac{3\lambda}{4\Omega^2}\Big(2N^2+\frac12\Big),\qquad N=\nu+\tfrac12 .$$
The barrier corresponds to $\Omega^2=-2K^2$ and $\lambda=3K^2$. Matching the leading term to (6) sets $\Omega=i\sqrt2K$ and $N=-i\alpha$, so
$$k^2L^2=K^2+2\sqrt2K\alpha+\tfrac94\alpha^2-\tfrac9{16}. \tag{7}$$
Carrying the quartic term over in this way is a formal continuation; the numbers below support it.

First omit the constant and put $kL=K+\delta$. Then $2K\delta+\delta^2=2\sqrt2K\alpha+\frac94\alpha^2$. In the small last term use $\alpha\simeq\delta/\sqrt2$, which makes it $\frac98\delta^2$. So $2\sqrt2K\alpha=2K\delta-\delta^2/8$, or
$$2\pi\alpha=\pi\sqrt{2Rd_0}\Big(\delta k-\frac{\delta k^2}{16k_n}\Big).$$
The term $+\delta k^2/2k_n$ from the energy is almost cancelled by $-9\delta k^2/16k_n$ from the flattening of the barrier. A direct quadrature of the tunnelling action at $\delta k=-0.01k_n$ gives 0.0629 for the coefficient $1/16=0.0625$. The quadratic term moves the 10 % and 90 % points the same way, so it drops out of the width at first order.

The constant in (7) moves the half-transmission point, $\alpha=0$. From $2K\delta\simeq-9/16$,
$$\delta k_{1/2}=-\frac{9}{32\,k_nRd_0}. \tag{8}$$
Relative to $\Delta k$ its size is $0.09\,\sqrt{d_0/R}/n$. The position of the step thus feels $n$ more than its width does.

## Corrections from the curved walls

The diagonal part of $-A^2$ was dropped from (3). Because $A$ is antisymmetric and the modes are complete, it equals $\langle\partial_x\varphi_n|\partial_x\varphi_n\rangle$. At fixed $y$, $\partial_xu=-(u-\frac12)d'/d$, so
$$\partial_x\varphi_n=-\frac{d'}{d}\Big[\frac{\varphi_n}{2}+v\,\partial_u\varphi_n\Big],\qquad v=u-\tfrac12 .$$
With $f=\sqrt2\sin\pi nu$ the norm needs three integrals over $0<u<1$:
$$\int\frac{f^2}{4}=\frac14,\qquad \int vff'=-\frac12\int f^2=-\frac12,$$
$$\int v^2f'^2=\pi^2n^2\int v^2(1+\cos2\pi nu)=\pi^2n^2\Big(\frac1{12}+\frac1{2\pi^2n^2}\Big).$$
Their sum gives an added term $(d'/d)^2(\pi^2n^2/12+1/4)$. Near the neck $(d'/d)^2\simeq4x^2/(Rd_0)^2$. This works against the falling part $-2k_n^2x^2/(Rd_0)$ and reduces it by the fraction
$$\frac{d_0}{R}\Big(\frac16+\frac1{2\pi^2n^2}\Big).$$
The frequency falls by half this fraction, and this lowers $\Delta k$ equally. The shape of the barrier narrows $\Delta k$ a little more, at the same order in $d_0/R$ but fading with $n$; in the example below this is 0.3 % for $n=1$. The main part of the wall correction, $d_0/12R$, is again independent of $n$.

A ray picture shows why. Take a ray bouncing almost straight across the neck, at position $x$ with small tilt $\theta$. One crossing changes $x$ to $x+d_0\theta$. The wall there is inclined by $x/R$, so reflection changes $\theta$ to $\theta+2x/R$. Together,
$$\begin{pmatrix}x\\ \theta\end{pmatrix}\to\begin{pmatrix}1&d_0\\2/R&1+2d_0/R\end{pmatrix}\begin{pmatrix}x\\ \theta\end{pmatrix}.$$
The determinant is one, so the eigenvalues are $e^{\pm\lambda}$, and the trace gives
$$\cosh\lambda=1+\frac{d_0}{R}.$$
A crossing takes the time $md_0/k_n$, so $x$ grows at the rate $\lambda k_n/(md_0)$. On an inverted parabola it grows at the rate $\omega_n$. Equating the two rates, a semiclassical step meant for large $n$, gives
$$2\pi\alpha=\frac{2\pi d_0}{\lambda}\,\delta k,\qquad \Delta k=\frac{\lambda\ln9}{\pi d_0}. \tag{9}$$
A faster electron is driven apart faster in time but by the same factor per crossing. The width in $k$ is therefore set by geometry. For small $d_0/R$, $\lambda\simeq\sqrt{2d_0/R}\,(1-d_0/12R)$, which returns (2) and the correction just found.

## Worked example

Take a split-gate contact in a GaAs electron gas, with rough typical values: $m=0.067$ electron masses, density $3\times10^{11}$ cm$^{-2}$, $d_0=100$ nm and $R=400$ nm. The Fermi wavevector is $\sqrt{2\pi\times0.003}=0.137$ nm$^{-1}$, and $k_Fd_0/\pi=4.37$, so four channels are open.

Here $\sqrt{2Rd_0}=282.8$ nm, and $\pi$ times this is 888.6 nm. Hence
$$\Delta k=\frac{4.394}{888.6\ \text{nm}}=0.0049\ \text{nm}^{-1}=0.00049\ \text{Å}^{-1},$$
or 16 % of the threshold spacing. For $n=1$ the energy width is $2E_1\Delta k/k_1=2(0.000561)(0.0049)/0.0314=0.00018$ eV. For $n=4$ it is four times larger, 0.00071 eV.

Integrating each uncoupled channel over its full barrier gives widths of 0.997, 0.999 and 1.000 times (2) for $n=1$, 2 and 4. The midpoint of the first step moves by $-0.000224$ nm$^{-1}$, as (8) predicts.

The coupled equations (3) were also solved for this neck, opening smoothly into wide leads. The widths for $n=1$ to 4, divided by (2), are 0.970, 0.978, 0.979 and 0.980; the first moves by about 0.001 when the opening into the leads is made longer. The diagonal wall term alone gives 0.973, 0.978, 0.978 and 0.979. Most of the extra deficit at $n=1$ matches the 0.3 % narrowing already present in the uncoupled channel. The ray form (9) gives 0.980.

A sharp neck with $R=d_0$ separates the two forms. The coupled solution gives $d_0\Delta k=0.914$ and 0.917 for $n=3$ and 4, each good to about 0.001. The ray form gives 0.921 and the adiabatic law 0.989.

## Where the independence is lost

**Sweeping the neck.** Keep $k$ and $R$ fixed and vary $d_0$ about $d_n=\pi n/k$. Then $k-\pi n/d_0\simeq k(d_0-d_n)/d_n$. The exponent in (1) becomes $\pi k\sqrt{2R/d_n}\,(d_0-d_n)$, and
$$\Delta d_0=\frac{2\ln9}{\pi k}\sqrt{\frac{d_n}{2R}}\propto\sqrt n .$$
At the example's Fermi wavevector, integration over the full barrier gives 1.72, 2.43, 2.98 and 3.44 nm for $n=1$ to 4.

**Temperature.** The Fermi function has a 10–90 % width of $2\ln9\,k_BT$ in energy, hence $2\ln9\,mk_BT/k_n$ in wavevector, which falls as $1/n$. It equals the quantum width at 0.47 K for $n=1$ and 1.87 K for $n=4$. At 0.1 K the smeared widths are 0.00508 and 0.00495 nm$^{-1}$ for these two channels. At 1 K they are 0.0121 and 0.0057 nm$^{-1}$, and the independence is gone.

## Real contacts

The walls of a split-gate contact are soft, not hard. To size this, let each side of the well rise linearly by the Fermi energy over 20 nm, an assumed distance, with $d_0$ at the well bottom and $R$ unchanged. Diagonalizing this well and applying (6) at zero temperature gives widths of 0.882, 0.876, 0.864 and 0.844 times (2) for $n=1$ to 4, with the last digit uncertain by one. In this well the steps are 12 to 16 % narrower, with a spread of about 4 % between channels. These figures depend on the assumed distance: a rise over 50 nm makes the steps 15 to 23 % narrower, with a spread of about 10 %. Real gates also raise the floor of the channel, which this well leaves out. In the limit of a saddle potential, parabolic in both directions, the barrier frequency is the same for every channel. The width in energy is then independent of $n$, and the width in $k$ falls as one over the threshold wavevector. Law (1) therefore applies to a contact with steep walls and a floor that varies by much less than the threshold energy $E_n$. For $n=1$ this is a strict demand, since $E_1$ is only 5 % of the Fermi energy in the example. Other contacts need their own calculation. For an isotropic band described by a single wave component that vanishes at the walls, non-parabolicity leaves (1) untouched, since the wave equation contains only $k$; the mass does shift, which alters energies. With a rough non-parabolicity coefficient of 0.7 eV$^{-1}$ the in-plane Fermi energy alone raises it by 1.5 %, and the confinement energy of the gas brings the total to between 2 and 3 %. At the density of the example, with a rough mobility of $10^6$ cm$^2$/Vs, the mean free path is 9 µm, far above the neck length $\sqrt{Rd_0}=0.2$ µm. Electron interactions are left out and not estimated. They matter most for the lowest steps: reaching the first threshold by changing $k$ at fixed $d_0$ would need a density of $k_1^2/2\pi$, about $1.6\times10^{10}$ cm$^{-2}$, where interactions are much stronger and the mobility is normally lower. The figures for $n=1$ therefore illustrate the model and do not predict a measurement.

The same shape scaled to $d_0=1$ nm and $R=4$ nm, with the free electron mass, indicates the scale of a filament in resistive memory. Its first step is 0.118 eV wide, against a thermal width of 0.114 eV at 300 K. In this model, room temperature would broaden the first step markedly. In a metal such as silver, however, the Fermi wavevector is about 12 nm$^{-1}$, about one step width below the fourth threshold at 12.6 nm$^{-1}$, so three channels are open. The fourth step is four times wider in energy, 0.47 eV, and room temperature widens it only to 0.49 eV. A real filament is three-dimensional and its walls are not hard, so these figures give a scale and not a prediction. The full set of values is in the numerical output.

## Computed values

```
neck width d0 = 100 nm, wall radius R = 400 nm
effective mass = 0.067 m_e, density = 3.0e+11 cm^-2
Fermi wavevector = 0.1373 1/nm, Fermi energy = 0.01072 eV
kF d0/pi = 4.370
thresholds k_n, n=1..4 (1/nm): 0.03142  0.06283  0.09425  0.12566
thresholds E_n, n=1..4 (eV): 0.000561  0.002245  0.005051  0.008980
10-90 width, law = 0.004945 1/nm = 0.0004945 1/angstrom
width / threshold spacing = 0.1574
energy widths, n=1..4 (eV): 0.000177  0.000353  0.000530  0.000707
conductance at kF = 3.99997 x 2e^2/h = 309.92 uS
inverted parabola, alpha = -0.3, 0, 0.4: T = 0.13182  0.50000  0.92507
action coefficient = 0.06293 (1/16 = 0.06250)
single channel, full barrier, n = 1, 2, 4, 8:
  widths (1/nm): 0.004931  0.004942  0.004945  0.004945
  midpoint shifts (1/nm): -0.0002238  -0.0001119  -0.0000559  -0.0000280
  shift formula (1/nm): -0.0002238  -0.0001119  -0.0000560  -0.0000280
full two-dimensional solution, n = 1..4:
  widths (1/nm): 0.004795  0.004835  0.004842  0.004844
  widths / law: 0.9695  0.9778  0.9790  0.9796
  billiard form = 0.004848 1/nm, / law = 0.9803
sharp neck R = d0, width times d0:
  two-dimensional, n = 3, 4: 0.9146  0.9173
  billiard form = 0.9211, law = 0.9891
neck-width sweep at kF, 10-90 widths, n=1..4 (nm): 1.718  2.433  2.982  3.444
neglected effects:
  widths at 0.1 K, n=1..4 (1/nm): 0.005080  0.004979  0.004961  0.004954
  widths at 1.0 K, n=1..4 (1/nm): 0.012069  0.007445  0.006222  0.005713
  T where thermal = quantum width, n=1..4 (K): 0.467  0.933  1.400  1.866
  soft walls rising by EF over 20 nm, n=1..4 (1/nm):
    0.004363  0.004333  0.004276  0.004177  / law: 0.882  0.876  0.865  0.845
  non-parabolic mass change at EF, rough = 1.50 % (at 0.7 1/eV)
  mean free path = 9.0 um at 1e+06 cm2/Vs
filament scale: d0 = 1.0 nm, R = 4.0 nm, free mass
  energy width of step 1 = 0.1184 eV
  thermal 10-90 width at 300 K = 0.1136 eV
```
